# Lattice rotation across a 90 degree twin wall in a tetragonal ferroelectric

**Setting for all parts.** A ferroelectric crystal is cubic above its transition, with cell edge \(a_0\). Below it, the cell is tetragonal with edges \(a, a, c\), where \(c>a\), and the spontaneous polarization lies along the \(c\) edge. Two large domains meet at a flat wall. In domain 1 the \(c\) edge has grown from the cubic \(z\) axis, in domain 2 from the cubic \(x\) axis. Both domains are free of stress and have the same \(a\) and \(c\). The wall is coherent: the material neither tears nor overlaps there.

A vector \(\mathbf v\) drawn in the cubic crystal becomes \(U_1\mathbf v\) in domain 1 and \(RU_2\mathbf v\) in domain 2, with

\[
U_1=\frac{1}{a_0}\,\mathrm{diag}(a,a,c),\qquad
U_2=\frac{1}{a_0}\,\mathrm{diag}(c,a,a).
\]

The frame is fixed to the lattice of domain 1, and \(R\) is the unknown rotation of the lattice of domain 2. Angles in the \(xz\) plane are counted from \(x\) towards \(z\). For numbers, use \(a=0.390\) nm and \(c/a=1.06\), which are rough values for lead titanate near room temperature.

## Part (a)

**Question.** Which planes of the cubic crystal can become the wall?

**Model answer.** Coherence means that every vector \(\mathbf v\) lying in the wall is carried to the same final vector by both domains:

\[
U_1\mathbf v=RU_2\mathbf v .
\]

A rotation does not change lengths, so \(|U_1\mathbf v|=|U_2\mathbf v|\) is necessary, whatever \(R\) may be. Writing out the squares,

\[
a_0^2\left(|U_1\mathbf v|^2-|U_2\mathbf v|^2\right)
=(a^2v_x^2+a^2v_y^2+c^2v_z^2)-(c^2v_x^2+a^2v_y^2+a^2v_z^2)
\]
\[
=(c^2-a^2)(v_z^2-v_x^2)=0 .
\]

Since \(c\neq a\), this requires \(v_z=v_x\) or \(v_z=-v_x\). Each equation describes a plane containing the \(y\) axis. The wall must lie wholly inside the union of these two planes. A third plane would meet each of them in a line at most, and two lines do not fill a plane. The wall is therefore one of the two planes at 45° to the cubic \(x\) and \(z\) axes.

If \(c=a\), the condition is empty and selects no plane. It is the difference in cell edges that fixes the wall's orientation.

## Part (b)

**Question.** Find the lattice rotation \(\theta\) for the wall \(v_z=v_x\), and evaluate it. What changes for the other wall?

**Model answer.** The plane \(v_z=v_x\) is spanned by \((0,1,0)\) and \((1,0,1)\). It is enough to match these two vectors, because the maps are linear.

Both stretches turn \((0,1,0)\) into \((0,a,0)/a_0\). Hence \(R\) must leave the \(y\) direction unchanged, so it is a rotation in the \(xz\) plane. The second vector becomes

\[
U_1(1,0,1)=\frac{(a,0,c)}{a_0},\qquad
U_2(1,0,1)=\frac{(c,0,a)}{a_0}.
\]

These are cell diagonals of equal length. In the actual cell that length is

\[
d=\sqrt{a^2+c^2}=\sqrt{(0.390)^2+(0.4134)^2}\ \text{nm}=0.5683\ \text{nm}.
\]

Their directions differ. Measured from \(x\), the diagonal lies at

\[
\alpha=\arctan\frac{c}{a}=46.67^\circ\ \text{in domain 1},\qquad
\beta=\arctan\frac{a}{c}=43.33^\circ\ \text{in domain 2 before rotation}.
\]

The rotation must close this angular gap. With \(\beta=90^\circ-\alpha\),

\[
\theta=\alpha-\beta=2\arctan\frac{c}{a}-90^\circ=3.34^\circ .
\]

For the wall \(v_z=-v_x\), the diagonals are \((a,0,-c)\) and \((c,0,-a)\). Their angles are \(-\alpha\) and \(-\beta\), so the rotation is \(-\theta\). Together with part (a), this shows that there are two coherent solutions, one for each wall plane.

The angle \(\theta\) is a relative rotation. In a frame where the wall keeps its original 45° direction, domain 1 turns by \(45^\circ-\alpha=-1.67^\circ\) and domain 2 by \(45^\circ-\beta=+1.67^\circ\). The choice of frame divides the rotation differently but leaves the difference unchanged.

## Part (c)

**Question.** Confirm the result from the jump in deformation, \(J=RU_2-U_1\). Then show that the two lattices are mirror twins and find the shear that carries one into the other.

**Model answer.** Coherence requires \(J\mathbf v=0\) throughout the wall. In the \(xz\) plane,

\[
a_0J=\begin{pmatrix}
c\cos\theta-a & -a\sin\theta\\
c\sin\theta & a\cos\theta-c
\end{pmatrix}.
\]

This matrix must annihilate a nonzero vector, so its determinant must vanish:

\[
(c\cos\theta-a)(a\cos\theta-c)+ac\sin^2\theta
\]
\[
=ac(\cos^2\theta+\sin^2\theta)+ac-(a^2+c^2)\cos\theta
=2ac-(a^2+c^2)\cos\theta=0 .
\]

Therefore

\[
\cos\theta=\frac{2ac}{a^2+c^2}=\frac{2(1.06)}{1+(1.06)^2}=0.998305,
\]

which again gives \(|\theta|=3.34^\circ\). The cosine cannot distinguish the two signs, which belong to the two walls.

For the mirror relation, take the positive solution. The wall cuts the \(xz\) plane along a line at angle \(\alpha\). Reflection in that line sends a direction at angle \(\phi\) to \(2\alpha-\phi\). The \(c\) edge of domain 1, at 90°, goes to \(2\alpha-90^\circ=\theta\), which is the direction of the \(c\) edge of domain 2. The \(a\) edge of domain 1, at 0°, goes to \(2\alpha=90^\circ+\theta\), which is the direction of the \(a\) edge of domain 2. Edge lengths are preserved, and the \(y\) edge lies in the wall, so the lattices are mirror images.

The map from domain 1 to domain 2 is \(G=RU_2U_1^{-1}\). In the \(xz\) plane, \(U_2U_1^{-1}=\mathrm{diag}(c/a,\,a/c)\), whose determinant is 1. Let \(\mathbf t\) be the unit vector along the wall and \(\mathbf n\) the unit normal. Coherence gives \(G\mathbf t=\mathbf t\). Unit determinant then forces \(G\mathbf n=\mathbf n+s\mathbf t\), which is a simple shear of size \(|s|\).

The sum of the squared matrix elements is unchanged by rotations. Evaluating it in both bases gives

\[
2+s^2=\left(\frac{c}{a}\right)^2+\left(\frac{a}{c}\right)^2,
\qquad
|s|=\frac{c}{a}-\frac{a}{c}=0.1166 .
\]

From \(\theta=\alpha-\beta\), with \(\sin\alpha=\cos\beta=c/d\) and \(\cos\alpha=\sin\beta=a/d\), one has \(\sin\theta=(c^2-a^2)/d^2\). Dividing by \(\cos\theta=2ac/d^2\) gives \(\tan\theta=(c^2-a^2)/(2ac)=|s|/2\). The twin shear is thus \(2\tan\theta\), about twice the rotation in radians.

## Part (d)

**Question.** Through what angle does the polarization turn at a wall without bound charge? What if one polarization is reversed?

**Model answer.** Let both polarizations have magnitude \(P\). Take \(\mathbf P_1=P(0,0,1)\). The polar line of domain 2 is along \(\mathbf e_2=(\cos\theta,0,\sin\theta)\), and the wall normal is \(\mathbf n=(\sin\alpha,0,-\cos\alpha)\). Then

\[
\mathbf P_1\cdot\mathbf n=-P\cos\alpha,\qquad
\mathbf e_2\cdot\mathbf n=\sin(\alpha-\theta)=\sin\beta=\cos\alpha .
\]

Bound charge is absent when the normal component of polarization is continuous. This selects \(\mathbf P_2=-P\mathbf e_2\), the head-to-tail arrangement. Since \(\mathbf P_1\cdot\mathbf P_2=-P^2\sin\theta\), the polarization turns by

\[
90^\circ+\theta=93.34^\circ .
\]

Reversing \(\mathbf P_2\) leaves \(U_2\) unchanged, so the same wall remains coherent. The turn becomes \(90^\circ-\theta=86.66^\circ\), and the wall carries bound charge of magnitude \(2P\cos\alpha=2Pa/d\) per unit area. For a rough \(P=0.75\) C/m² this is about 1 C/m². Unscreened, it would produce fields of thousands of kV/cm, so in a real crystal such a wall needs screening by free carriers or charged defects. The name "90 degree wall" refers to the cubic axes from which the polar axes grew.

## Part (e)

**Question.** Find an approximation for small \(\varepsilon=c/a-1\), and judge it for the given crystal.

**Model answer.** In radians, \(\theta(\varepsilon)=2\arctan(1+\varepsilon)-\pi/2\), which vanishes at \(\varepsilon=0\). Its derivative is

\[
\frac{d\theta}{d\varepsilon}=\frac{2}{1+(1+\varepsilon)^2}
=\frac{1}{1+\varepsilon+\varepsilon^2/2}
=1-\varepsilon+\frac{\varepsilon^2}{2}+O(\varepsilon^3).
\]

The last step uses \(1/(1+q)=1-q+q^2-\dots\) with \(q=\varepsilon+\varepsilon^2/2\). Integration from zero gives

\[
\theta=\varepsilon-\frac{\varepsilon^2}{2}+\frac{\varepsilon^3}{6}+O(\varepsilon^4).
\]

The first term is 0.06 rad, or 3.44°, which is 3.0 percent above the full result. Two terms give 3.335°, against 3.337° from the full formula. The rotation vanishes in the cubic limit, and to leading order it equals the tetragonal strain.

## Part (f)

**Question.** Before the transition, the crystal had a flat free surface normal to \(z\). Find the height change across a domain 2 of width 100 nm. How far do temperature, clamping, an electric field and the finite wall width affect the answer for a real crystal?

**Model answer.** The surface of domain 1 still runs along \(x\), while that of domain 2 has turned with its lattice. The surface has a kink of angle \(\theta\) at the wall. For a width \(L=100\) nm measured along the tilted surface, the height change is

\[
L\sin\theta=(100\ \text{nm})\sin(3.337^\circ)=5.8\ \text{nm}.
\]

This assumes that domain 2 is free to tilt. A substrate that holds it back breaks the stress-free assumption.

The other corrections can be sized from \(d\theta/d(c/a)=2/[1+(c/a)^2]\), supposing that both domains change alike:

- **Temperature.** Let \(c/a\) fall linearly from 1.06 at 300 K to 1.02 near a transition at 760 K, all rough values for lead titanate. Warming by 100 K then gives \(c/a\approx1.051\), and the full formula lowers \(\theta\) by about 0.5°. The straight line is a crude interpolation and overstates the effect near 300 K: the real \(c/a\) falls slowly at first and steeply near the transition, and a Landau model with typical coefficients gives about 0.3°.
- **Clamping.** A strain that changes \(c/a\) by 0.01 shifts \(\theta\) by about 0.5°. A real substrate generally strains the two domains differently, so this is a size and not a prediction for a film.
- **Field.** A field of 100 kV/cm, or \(10^7\) V/m, with a rough piezoelectric coefficient of 100 pm/V gives a strain of 0.001. Taken as a change in \(c/a\), this shifts \(\theta\) by about 0.05°. This is only a size: the two polar axes are nearly perpendicular, so a field along one of them does not stretch both domains alike, and a field this strong may also move the wall or switch a domain.

A rough wall width of 2 nm is 2 percent of the domain width. It smooths the kink, but need not change the total rotation. To see this, let \(\mathbf n_0\) be the wall normal in the cubic crystal and let the deformed position be \(U_1\mathbf x+\mathbf b\,g(\mathbf n_0\cdot\mathbf x)\), with \(\mathbf b\) constant. If the slope of \(g\) rises smoothly from 0 to 1 through the wall, the deformation gradient (the matrix that carries small vectors of the cubic crystal to their final form) changes in total by \(\mathbf b\,\mathbf n_0^{\mathsf T}\). Since \(J\) vanishes on every vector in the wall, \(J=(J\mathbf n_0)\,\mathbf n_0^{\mathsf T}\) for unit \(\mathbf n_0\). Choosing \(\mathbf b=J\mathbf n_0\) makes the gradient on the far side \(U_1+J=RU_2\), so the same \(\theta\) connects the uniform domains. Any other \(\mathbf b\) fails to end in the stress-free domain 2. Inside the wall the cell shape is neither \(U_1\) nor \(U_2\).

For the quoted cell edges the geometry gives 3.34°. The ratio 1.06 is rounded: values of about 1.063 to 1.065, typical of lead titanate at room temperature, give 3.5° to 3.6°. A change of 0.0002 in \(c/a\) already shifts \(\theta\) by about 0.01°, so for a real crystal the second decimal has meaning only if \(c/a\) is known to about 0.0002 or better and the domains are nearly stress-free. The numerical output lists the main values with more digits.

## Numbers as computed

```
cell edge a (rough input) = 0.390 nm
tetragonality c/a (input) = 1.06
cell edge c = 0.4134 nm
shared cell diagonal = 0.5683 nm
diagonal angle in domain 1 = 46.668 deg
diagonal angle in domain 2 before rotation = 43.332 deg
lattice rotation, formula = 3.337 deg
lattice rotation, rank condition = 3.337 deg
lattice rotation = 0.05824 rad
cosine of rotation = 0.998305
half rotation per domain = 1.668 deg
polarization turn, head-to-tail = 93.337 deg
polarization turn, charged wall = 86.663 deg
twin shear = 0.11660
first-order estimate = 3.438 deg
first-order relative error = 3.03 percent
second-order estimate = 3.335 deg
domain width (input) = 100 nm
surface rise across domain = 5.82 nm
starting temperature (rough input) = 300 K
transition temperature (rough input) = 760 K
c/a near transition (rough input) = 1.02
warming (input) = 100 K
c/a after warming (rough) = 1.0513
rotation change on warming (rough) = -0.47 deg
clamping change of c/a (input) = 0.01
rotation change from clamping (size) = 0.54 deg
electric field (input) = 100 kV/cm
piezoelectric coefficient (rough input) = 100 pm/V
piezoelectric strain (size) = 0.0010
rotation change from field (size) = 0.054 deg
wall width (rough input) = 2 nm
wall width / domain width = 2.0 percent
```
